# Potential of a Weakly Corrugated Dielectric Interface in a Normal Field: test program

```python
"""Potential perturbation of a corrugated dielectric interface in a normal field.

Interface: z = a cos(q x). Oxide (eps_ox) below, semiconductor (eps_sc) above.
Mean fields E_ox, E_sc along +z, with eps_ox E_ox = eps_sc E_sc.
Result under test, with contrast = (eps_sc-eps_ox)/(eps_sc+eps_ox):
  oxide:          +contrast E_ox a cos(qx) exp(+qz)
  semiconductor:  -contrast E_sc a cos(qx) exp(-qz)
The reference is a boundary-integral solution for the bound surface charge,
which makes no expansion in a. Lengths in nm, potentials in V, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded

# Round model parameters, roughly those of a silicon/silicon-dioxide channel
eps_ox, eps_sc = 3.9, 11.7
E_sc = 0.1                       # V/nm, equal to 1 MV/cm
E_ox = eps_sc * E_sc / eps_ox
amp, period = 0.2, 10.0
q = 2 * np.pi / period
depth, gate_distance, temperature = 1.8, 3.0, 300.0
mass_plane, mass_normal, mass_oxide = 0.19, 0.92, 0.5
spin_valley = 4
barrier, breakdown_rough = 3.0, 1.0   # eV and V/nm, both rough
contrast = (eps_sc - eps_ox) / (eps_sc + eps_ox)

e_over_eps0 = const.e / const.epsilon_0 * 1e9                 # V nm
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2
kT = const.k * temperature / const.e


def row_potential(dx, dz):
    """Potential of a periodic row of unit line charges (times eps0)."""
    return -np.log(2*np.cosh(q*dz) - 2*np.cos(q*dx)) / (4*np.pi)


def row_flux(dx, dz, slope):
    """Field of the row projected on the unnormalized normal (-slope, 1)."""
    den = np.cosh(q*dz) - np.cos(q*dx)
    den = np.where(den == 0, 1.0, den)
    return q/(4*np.pi) * (np.sinh(q*dz) - slope*np.sin(q*dx)) / den


class Surface:
    """Full solution for a profile given as {harmonic: amplitude}."""
    def __init__(self, profile, gate=None, n=160):
        self.gate, self.n = gate, n
        self.x = period*np.arange(n)/n
        k = {m: m*q for m in profile}
        self.h = sum(c*np.cos(k[m]*self.x) for m, c in profile.items())
        self.slope = sum(-c*k[m]*np.sin(k[m]*self.x)
                         for m, c in profile.items())
        bend = sum(-c*k[m]**2*np.cos(k[m]*self.x)
                   for m, c in profile.items())
        dx = self.x[:, None] - self.x[None, :]
        dz = self.h[:, None] - self.h[None, :]
        kernel = row_flux(dx, dz, self.slope[:, None])
        np.fill_diagonal(kernel, -bend/(4*np.pi*(1 + self.slope**2)))
        self.applied = 0.5*(E_ox + E_sc)
        if gate is not None:     # opposite image charges behind the gate
            up = self.h[:, None] + self.h[None, :] + 2*gate
            kernel = kernel - row_flux(dx, up, self.slope[:, None])
            self.applied = E_sc
        matrix = 0.5*np.eye(n) + contrast*kernel*period/n
        self.charge = np.linalg.solve(matrix,
                                      -contrast*self.applied*np.ones(n))

    def harmonic(self, z, m=1):
        """Cosine amplitude at height z, with the decay not removed."""
        xs = period*np.arange(64)/64
        dx = xs[:, None] - self.x[None, :]
        g = row_potential(dx, z - self.h[None, :])
        if self.gate is not None:
            g = g - row_potential(dx, z + self.h[None, :] + 2*self.gate)
        phi = g @ self.charge * period/self.n
        return 2*np.mean(phi*np.cos(m*q*xs))

    def interface_fundamental(self):
        """Cosine amplitude of the total potential on the true interface."""
        dx = self.x[:, None] - self.x[None, :]
        dz = self.h[:, None] - self.h[None, :]
        top = 2*np.cosh(q*dz) - 2*np.cos(q*dx)
        low = 4*np.sin(q*dx/2)**2
        np.fill_diagonal(top, 1 + self.slope**2)
        np.fill_diagonal(low, 1.0)
        smooth = np.log(top/low) @ self.charge * period/self.n
        m = np.abs(np.fft.fftfreq(self.n, 1/self.n))
        factor = np.where(m > 0, -period/np.maximum(m, 1), 0.0)
        singular = np.fft.ifft(factor*np.fft.fft(self.charge)).real
        phi = -self.applied*self.h - (smooth + singular)/(4*np.pi)
        return 2*np.mean(phi*np.cos(q*self.x))

    def oxide_normal_field(self):
        """Oxide-side normal field; equals E_z at crest and trough."""
        flux = -self.charge/(2*contrast) - self.charge/2
        return flux/np.sqrt(1 + self.slope**2)


def close(value, reference, tol):
    return abs(value - reference) <= tol*abs(reference)


A_ox = contrast*E_ox*amp
A_sc = -contrast*E_sc*amp
probe = 3.0
grow = np.exp(q*probe)

# Small-amplitude limit: size, sign, decay, interface potential, field
tiny = 0.002
small = Surface({1: tiny})
assert close(small.harmonic(-probe)*grow, A_ox*tiny/amp, 1e-5)
assert close(small.harmonic(probe)*grow, A_sc*tiny/amp, 1e-5)
for side in (-1, 1):
    rate = np.log(small.harmonic(side*2.0)/small.harmonic(side*5.0))/3.0
    assert close(rate, q, 1e-7)
surface_slope = -2*eps_sc*E_sc/(eps_ox + eps_sc)
assert close(small.interface_fundamental(), surface_slope*tiny, 1e-4)
f = small.oxide_normal_field()
assert close((f[small.n//2] - f[0])/2, q*A_ox*tiny/amp, 1e-3)

# Superposition for a profile with two Fourier components
mixed = Surface({1: 1e-4, 2: 5e-5})
for m, c in ((1, 1e-4), (2, 5e-5)):
    for side, field in ((-1, E_ox), (1, -E_sc)):
        got = mixed.harmonic(side*probe, m)*np.exp(m*q*probe)
        assert close(got, contrast*field*c, 1e-3)

# Example amplitude, order of the error, and second harmonic
full = Surface({1: amp})
half = Surface({1: amp/2})
full_ox, full_sc = full.harmonic(-probe)*grow, full.harmonic(probe)*grow
dev_ox, dev_sc = full_ox/A_ox - 1, full_sc/A_sc - 1
for side, first, dev in ((-1, A_ox, dev_ox), (1, A_sc, dev_sc)):
    dev_half = half.harmonic(side*probe)*grow/(first/2) - 1
    assert 3.8 < dev/dev_half < 4.2
medium = Surface({1: 0.02})
for side, field in ((-1, E_ox), (1, E_sc)):
    got = medium.harmonic(side*probe, 2)*grow**2
    assert close(got, -contrast*field*q*0.02**2/2, 2e-3)
second_ox = full.harmonic(-probe, 2)*grow**2
second_sc = full.harmonic(probe, 2)*grow**2
finer = Surface({1: amp}, n=240)
mesh_shift = abs(finer.harmonic(probe)*grow/full_sc - 1)
assert mesh_shift < 1e-9
f = full.oxide_normal_field()
field_crest, field_trough = f[0], f[full.n//2]

# Conducting gate at a finite distance
coth = 1/np.tanh(q*gate_distance)
A_gate = -amp*(E_ox - E_sc)*eps_ox*coth/(eps_sc + eps_ox*coth)
gated = Surface({1: tiny}, gate=gate_distance)
assert close(gated.harmonic(probe)*grow, A_gate*tiny/amp, 1e-4)

# Screening by a thin one-subband electron sheet, tested by finite volumes in z
density = eps_sc*E_sc/e_over_eps0
dos = spin_valley*mass_plane/(4*np.pi*kinetic)
compress = dos*(1 - np.exp(-density/(dos*kT)))
strength = e_over_eps0*compress
screen = 1 + strength*(1 + contrast*np.exp(-2*q*depth))/(2*eps_sc*q)
two_kF = 2*np.sqrt(4*np.pi*density/spin_valley)
assert q < two_kF
step, half_n = 0.01, 2500
index = np.arange(-half_n, half_n + 1)
face = np.where(np.arange(-half_n, half_n + 2) <= 0, eps_ox, eps_sc)
left, right = face[:-1], face[1:]
diag = -(left + right)/step - 0.5*(left + right)*q**2*step
at = half_n + int(round(depth/step))
diag[at] -= strength
bands = np.zeros((3, index.size))
bands[0, 1:], bands[1], bands[2, :-1] = right[:-1]/step, diag, left[1:]/step
bare_depth = A_sc*np.exp(-q*depth)
source = np.zeros(index.size)
source[at] = strength*bare_depth
induced = solve_banded((1, 1), bands, source)
assert close(bare_depth + induced[at], bare_depth/screen, 1e-3)

# Confined electron: shift of a hard wall and average of the decay factor
b = 3/depth


def well(z):
    """Electron energy in the field of a trial charge of the given depth."""
    u = b*np.maximum(z, 0)
    inside = E_sc*(3 - np.exp(-u)*(3 + 2*u + u*u/2))/b
    return np.where(z < 0, E_sc*z, inside)


def ground(inverse_mass, potential, dz):
    d = kinetic*(inverse_mass[:-1] + inverse_mass[1:])/dz**2 + potential
    o = -kinetic*inverse_mass[1:-1]/dz**2
    val, vec = eigh_tridiagonal(d, o, select='i', select_range=(0, 0))
    return val[0], vec[:, 0]**2


def hard_wall(wall, dz=0.01):
    z = wall + dz*np.arange(1, 2001)
    energy, weight = ground(np.full(z.size + 1, 1/mass_normal), well(z), dz)
    return energy, weight, z


energy0, weight, zs = hard_wall(0.0)
u = b*zs
mean_field = np.sum(weight*E_sc*np.exp(-u)*(1 + u + u*u/2))
slope_wall = (hard_wall(0.02)[0] - hard_wall(-0.02)[0])/0.04
assert close(slope_wall, mean_field, 5e-3)
wall_term = (hard_wall(amp)[0] - hard_wall(-amp)[0])/2
mean_depth = np.sum(weight*zs)
average_term = -A_sc*np.sum(weight*np.exp(-q*zs))


def oxide_fraction(dz):
    """Probability in the oxide for a finite barrier."""
    n_ox, n_sc = int(round(2/dz)), int(round(20/dz))
    z = (np.arange(-n_ox, n_sc) + 0.5)*dz
    face_index = np.arange(-n_ox, n_sc + 1)
    inv = np.where(face_index < 0, 1/mass_oxide, 1/mass_normal)
    inv[face_index == 0] = 2/(mass_oxide + mass_normal)
    v = np.where(z < 0, barrier + E_ox*z, well(z))
    return np.sum(ground(inv, v, dz)[1][z < 0])


fraction = oxide_fraction(0.01)
fraction_shift = abs(oxide_fraction(0.005)/fraction - 1)
assert fraction_shift < 0.05


# Image energy, from the wave-number integral and from the image charge
def image_energy(d):
    integral = quad(lambda k: np.exp(-2*k*d), 0, np.inf)[0]
    return e_over_eps0*contrast*integral/(8*np.pi*eps_sc)


image = image_energy(depth)
image_charge = contrast*e_over_eps0/(4*np.pi*eps_sc*2*depth)
assert close(image, image_charge/2, 1e-7)
image_change = (image_energy(depth - amp) - image_energy(depth + amp))/2

# Semiclassical tunnelling exponent from the band edge to the gate
exponent = 2*quad(lambda s: np.sqrt(mass_oxide*(barrier - E_ox*s)/kinetic),
                  0, gate_distance)[0]


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Relative permittivity, oxide", eps_ox, fmt=".1f")
show("Relative permittivity, semiconductor", eps_sc, fmt=".1f")
show("Permittivity contrast lambda", contrast)
show("Semiconductor field", E_sc*10, "MV/cm")
show("Oxide field", E_ox*10, "MV/cm")
show("Corrugation amplitude a", amp, "nm")
show("Corrugation period", period, "nm", ".1f")
show("Wave number q", q, "1/nm", ".4f")
show("Product qa", q*amp, fmt=".4f")
show("Decay length 1/q", 1/q, "nm")
show("First-order oxide amplitude at z=0", A_ox*1e3, "mV")
show("First-order semiconductor amplitude at z=0", A_sc*1e3, "mV")
show("Full-solution oxide amplitude", full_ox*1e3, "mV", ".4f")
show("Full-solution semiconductor amplitude", full_sc*1e3, "mV", ".4f")
show("Relative deviation, oxide", dev_ox*100, "%", ".4f")
show("Relative deviation, semiconductor", dev_sc*100, "%", ".4f")
show("Relative shift on refining surface mesh", mesh_shift, fmt=".1e")
show("Full second harmonic, oxide", second_ox*1e3, "mV", ".4f")
show("Full second harmonic, semiconductor", second_sc*1e3, "mV", ".4f")
show("First-order interface potential at crest", surface_slope*amp*1e3, "mV")
show("Full interface potential, fundamental",
     full.interface_fundamental()*1e3, "mV")
show("First-order oxide field modulation qA", q*A_ox*10, "MV/cm", ".4f")
show("Full oxide field at crest", field_crest*10, "MV/cm")
show("Full oxide field at trough", field_trough*10, "MV/cm")
show("Trough field / rough breakdown field", field_trough/breakdown_rough)
show("Rough breakdown field used", breakdown_rough*10, "MV/cm", ".0f")
show("Chosen electron depth", depth, "nm", ".1f")
show("Decay factor at that depth", np.exp(-q*depth), fmt=".4f")
show("Electron energy amplitude, semiconductor branch at z=0", -A_sc*1e3, "meV")
show("Electron energy amplitude at chosen depth", -bare_depth*1e3, "meV")
show("Gate distance", gate_distance, "nm", ".1f")
show("Semiconductor amplitude with gate", A_gate*1e3, "mV")
show("Relative change due to gate", (A_gate/A_sc - 1)*100, "%", ".2f")
show("Temperature", temperature, "K", ".0f")
show("Thermal energy kT", kT*1e3, "meV", ".2f")
show("Sheet density ending the field", density*1e14, "1/cm2", ".3e")
show("Zero-temperature Fermi energy", density/dos*1e3, "meV", ".2f")
show("Twice the Fermi wave number", two_kF, "1/nm")
show("In-plane mass / electron mass", mass_plane, fmt=".2f")
show("Screening divisor, thin one-subband sheet", screen)
show("Screened energy amplitude at depth", -bare_depth/screen*1e3, "meV")
show("Confinement mass / electron mass", mass_normal, fmt=".2f")
show("Mean depth of computed state", mean_depth, "nm")
show("Bare dielectric term averaged over state", average_term*1e3, "meV")
show("Mean field on computed state", mean_field*10, "MV/cm")
show("Energy amplitude from moving hard wall", wall_term*1e3, "meV")
show("Image energy at chosen depth", image*1e3, "meV")
show("Long-wave image-energy change", image_change*1e3, "meV")
show("Rough oxide barrier", barrier, "eV", ".1f")
show("Oxide mass / electron mass", mass_oxide, fmt=".2f")
show("Probability inside oxide", fraction*100, "%", ".4f")
show("Relative shift of it on halving step", fraction_shift*100, "%", ".3f")
show("Bound on dielectric term in oxide tail", fraction*A_ox*1e3, "meV", ".4f")
show("Tunnelling exponent to gate", exponent, fmt=".2f")
show("Tunnelling factor to gate", np.exp(-exponent), fmt=".2e")
print("finished without a failed check")
```

Running it gives:

```
Relative permittivity, oxide: 3.9
Relative permittivity, semiconductor: 11.7
Permittivity contrast lambda: 0.500
Semiconductor field: 1.000 MV/cm
Oxide field: 3.000 MV/cm
Corrugation amplitude a: 0.200 nm
Corrugation period: 10.0 nm
Wave number q: 0.6283 1/nm
Product qa: 0.1257
Decay length 1/q: 1.592 nm
First-order oxide amplitude at z=0: 30.000 mV
First-order semiconductor amplitude at z=0: -10.000 mV
Full-solution oxide amplitude: 30.0594 mV
Full-solution semiconductor amplitude: -10.0197 mV
Relative deviation, oxide: 0.1980 %
Relative deviation, semiconductor: 0.1970 %
Relative shift on refining surface mesh: 9.7e-15
Full second harmonic, oxide: -1.8961 mV
Full second harmonic, semiconductor: -0.6312 mV
First-order interface potential at crest: -30.000 mV
Full interface potential, fundamental: -30.000 mV
First-order oxide field modulation qA: 0.1885 MV/cm
Full oxide field at crest: 2.812 MV/cm
Full oxide field at trough: 3.188 MV/cm
Trough field / rough breakdown field: 0.319
Rough breakdown field used: 10 MV/cm
Chosen electron depth: 1.8 nm
Decay factor at that depth: 0.3227
Electron energy amplitude, semiconductor branch at z=0: 10.000 meV
Electron energy amplitude at chosen depth: 3.227 meV
Gate distance: 3.0 nm
Semiconductor amplitude with gate: -10.350 mV
Relative change due to gate: 3.50 %
Temperature: 300 K
Thermal energy kT: 25.85 meV
Sheet density ending the field: 6.466e+12 1/cm2
Zero-temperature Fermi energy: 40.73 meV
Twice the Fermi wave number: 0.901 1/nm
In-plane mass / electron mass: 0.19
Screening divisor, thin one-subband sheet: 2.630
Screened energy amplitude at depth: 1.227 meV
Confinement mass / electron mass: 0.92
Mean depth of computed state: 1.560 nm
Bare dielectric term averaged over state: 4.185 meV
Mean field on computed state: 0.559 MV/cm
Energy amplitude from moving hard wall: 11.157 meV
Image energy at chosen depth: 8.547 meV
Long-wave image-energy change: 0.962 meV
Rough oxide barrier: 3.0 eV
Oxide mass / electron mass: 0.50
Probability inside oxide: 0.0935 %
Relative shift of it on halving step: 0.030 %
Bound on dielectric term in oxide tail: 0.0280 meV
Tunnelling exponent to gate: 34.66
Tunnelling factor to gate: 8.82e-16
finished without a failed check
```
